# How Interface Traps Raise the Subthreshold Swing of a Thin-Oxide Transistor: verification in Python

```python
"""
Result under test: the subthreshold swing of a long-channel transistor is
    S = (kT/q) ln(10) [1 + (C_it + C_b)/C_ox],   C_it = q^2 D_it,
about 87 mV/decade at 300 K for D_it = 1e13 /(eV cm^2), EOT = 1 nm, C_b = 0.

Symbols: D_it trap density per energy and area; EOT equivalent SiO2 thickness;
C_ox, C_it, C_b gate-oxide, trap and body capacitance per area;
psi = (source Fermi energy - subband edge)/q; V = quasi-Fermi shift in channel;
eta = psi - V; n = electron sheet density; VD = drain bias.
The reference side sums Fermi occupations of trap levels, solves the charge
balance along the channel, integrates the current and differentiates its log.
It treats the electrons as a sheet at the gate-oxide interface and assumes that
the buried-oxide interface has no traps.
Lengths are in cm, energies in eV and capacitances in F/cm^2 unless named.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
K_SIO2 = 3.9
NM = 1e-7                               # cm

# Rough typical model parameters
D_MAIN = 1e13                           # traps/(eV cm^2)
EOT_NM = 1.0
T_MAIN = 300.0
MASS = 0.05                             # electron masses
GAP = 0.8                               # eV, between subband edges
K_HFO2 = 20.0
K_BODY = 14.0
BODY_NM = 10.0
BOX_NM = 100.0
LENGTH_NM = 1000.0
VD_MAIN = 0.05                          # V
MOBILITY = 2000.0                       # cm^2/(V s)
N_REF = 1e7                             # source electrons/cm^2

levels = np.linspace(-GAP, 0.0, 1601)   # trap energies from subband edge
weights = np.full(levels.size, levels[1] - levels[0])
weights[[0, -1]] *= 0.5
flat = np.ones(levels.size)
gauss_x, gauss_w = np.polynomial.legendre.leggauss(16)


def thermal_voltage(T):
    return const.k * T / q


def oxide_capacitance(eot_nm):
    return K_SIO2 * eps0 / (eot_nm * NM)


def band_density(T):
    """Two-dimensional effective density of states, per cm^2."""
    return MASS * const.m_e * const.k * T / (np.pi * const.hbar**2) * 1e-4


def electrons(eta, T):
    return band_density(T) * np.logaddexp(0.0, eta / thermal_voltage(T))


def net_traps(eta, T, profile):
    """Filled traps minus half of all traps, per cm^2."""
    eta = np.atleast_1d(eta)
    filled = expit((eta[:, None] - levels) / thermal_voltage(T))
    return filled @ (weights * profile) - 0.5 * np.sum(weights * profile)


def source_eta(density, T):
    return thermal_voltage(T) * np.log(np.expm1(density / band_density(T)))


def gate_voltage(density, T, profile, eot_nm, c_body):
    psi = source_eta(density, T)
    charge = q * (density + net_traps(psi, T, profile)[0]) + c_body * psi
    return psi + charge / oxide_capacitance(eot_nm)


def solve_psi(VG, V, T, profile, eot_nm, c_body, frozen=None):
    """Bisection for the potential at every channel point at once."""
    low = np.full(V.size, -2.0)
    high = np.full(V.size, 1.0)
    c_ox = oxide_capacitance(eot_nm)
    for _ in range(54):
        psi = 0.5 * (low + high)
        traps = net_traps(psi - V, T, profile) if frozen is None else frozen
        balance = (c_ox * (VG - psi) - c_body * psi
                   - q * (electrons(psi - V, T) + traps))
        low = np.where(balance > 0, psi, low)
        high = np.where(balance > 0, high, psi)
    return 0.5 * (low + high)


def current_integral(VG, VD, T, profile, eot_nm, c_body, frozen=None):
    """Integral of n dV; current is q*mobility*width/length times this."""
    V = 0.5 * VD * (gauss_x + 1.0)
    psi = solve_psi(VG, V, T, profile, eot_nm, c_body, frozen)
    return 0.5 * VD * np.sum(gauss_w * electrons(psi - V, T))


def model_swing(density=N_REF, T=T_MAIN, D=D_MAIN, eot_nm=EOT_NM,
                VD=VD_MAIN, c_body=0.0, shape=flat, freeze=False):
    """Numerical swing in mV/decade at a given source electron density."""
    profile = D * shape
    VG = gate_voltage(density, T, profile, eot_nm, c_body)
    frozen = None
    if freeze:
        V = 0.5 * VD * (gauss_x + 1.0)
        psi = solve_psi(VG, V, T, profile, eot_nm, c_body)
        frozen = net_traps(psi - V, T, profile)
    step = 1e-3
    up = current_integral(VG + step, VD, T, profile, eot_nm, c_body, frozen)
    down = current_integral(VG - step, VD, T, profile, eot_nm, c_body, frozen)
    return 1e3 * 2 * step / np.log10(up / down)


def formula_swing(T=T_MAIN, D=D_MAIN, eot_nm=EOT_NM, c_body=0.0):
    ratio = (q * D + c_body) / oxide_capacitance(eot_nm)
    return 1e3 * thermal_voltage(T) * np.log(10.0) * (1.0 + ratio)


# Finite mobile charge and trap-band edges leave errors below 0.02 mV/decade.
TOL = 0.02
c_box = 1.0 / (BODY_NM * NM / (K_BODY * eps0)
               + BOX_NM * NM / (K_SIO2 * eps0))
cases = [dict(), dict(D=0.0), dict(D=1e12), dict(D=3e13), dict(eot_nm=2.0),
         dict(T=400.0), dict(c_body=c_box)]
for case in cases:
    assert abs(model_swing(**case) - formula_swing(**case)) < TOL, case
for bias in (0.005, 0.2):
    assert abs(model_swing(VD=bias) - formula_swing()) < TOL

S_main = formula_swing()
S_ideal = formula_swing(D=0.0)
S_numeric = model_swing()
assert round(S_main) == 87

# Drain-bias factor of the current
vt = thermal_voltage(T_MAIN)
c_ox = oxide_capacitance(EOT_NM)
c_it = q * D_MAIN
m = 1.0 + c_it / c_ox
VG_ref = gate_voltage(N_REF, T_MAIN, D_MAIN * flat, EOT_NM, 0.0)
drain_numeric = current_integral(VG_ref, VD_MAIN, T_MAIN, D_MAIN * flat,
                                 EOT_NM, 0.0) / (N_REF * vt)
drain_formula = m * (1.0 - np.exp(-VD_MAIN / (m * vt)))
assert abs(drain_numeric / drain_formula - 1.0) < 1e-3

# Traps that cannot follow the gate do not degrade the swing
S_frozen = model_swing(freeze=True)
assert abs(S_frozen - S_ideal) < TOL

# Nonuniform traps: density doubles from midgap to either edge
shape = 1.0 + ((levels + GAP / 2) / (GAP / 2))**2
S_uneven = []
for density in (1e6, 1e7):
    eta = source_eta(density, T_MAIN)
    local = 1.0 + ((eta + GAP / 2) / (GAP / 2))**2
    thermal = np.pi**2 / 6 * vt**2 * 8 / GAP**2
    numeric = model_swing(density=density, VD=1e-3, shape=shape)
    expected = formula_swing(D=D_MAIN * (local + thermal))
    # The 1 mV drain bias shifts the sampled trap energy slightly.
    assert abs(numeric - expected) < 0.06
    S_uneven.append(numeric)
assert S_uneven[1] - S_uneven[0] > 0.5

# Loss of current ratio over a fixed gate interval
GATE_DROP = 0.3
decades = []
for D in (0.0, D_MAIN):
    VG = gate_voltage(1e9, T_MAIN, D * flat, EOT_NM, 0.0)
    args = (VD_MAIN, T_MAIN, D * flat, EOT_NM, 0.0)
    decades.append(np.log10(current_integral(VG, *args)
                            / current_integral(VG - GATE_DROP, *args)))
assert abs(decades[0] - 1e3 * GATE_DROP / S_ideal) < 0.01
assert abs(decades[1] - 1e3 * GATE_DROP / S_main) < 0.01

# Sizes of neglected effects
density_list = [1e8, 1e9, 1e10, 1e11]
density_swings = [model_swing(density=n) for n in density_list]
assert np.all(np.diff(density_swings) > 0)
depth = -source_eta(N_REF, T_MAIN)
mass_kg = MASS * const.m_e
speed = np.sqrt(8 * const.k * T_MAIN / (np.pi * mass_kg)) * 100
bulk_density = 2e-6 * (mass_kg * const.k * T_MAIN
                       / (2 * np.pi * const.hbar**2))**1.5
CROSS_SECTION = 1e-16                    # cm^2
emission_time = np.exp(depth / vt) / (CROSS_SECTION * speed * bulk_density)
hfo2_nm = EOT_NM * K_HFO2 / K_SIO2
trap_charge = q * net_traps(-depth, T_MAIN, D_MAIN * flat)[0]
hfo2_field = abs(trap_charge) / (K_HFO2 * eps0) / 1e6
BREAKDOWN = 4.0                          # MV/cm
BARRIER = 2.0                            # eV
TUNNEL_MASS = 0.15                       # electron masses
decay = np.sqrt(2 * TUNNEL_MASS * const.m_e * BARRIER * q) / const.hbar
transmission = np.exp(-2 * decay * hfo2_nm * 1e-9)
attempt = np.pi * const.hbar / (2 * mass_kg * (BODY_NM * 1e-9)**2)
leak_ratio = (attempt * transmission * (LENGTH_NM * NM)**2
              / (MOBILITY * vt * drain_formula))
scale_nm = np.sqrt(K_BODY / K_SIO2 * BODY_NM * EOT_NM)
DRAIN_FILL = 0.2                         # eV, Fermi level above drain edge
band_margin = GAP - depth - VD_MAIN - DRAIN_FILL
assert hfo2_field < BREAKDOWN and leak_ratio < 1e-3
assert LENGTH_NM / scale_nm > 20 and band_margin > 0

print(f"Temperature: {T_MAIN:.0f} K; EOT: {EOT_NM:.1f} nm")
print(f"Trap density: {D_MAIN:.1e} /(eV cm2)")
print(f"SiO2 relative permittivity: {K_SIO2:.1f}")
print(f"Thermal voltage: {1e3*vt:.3f} mV")
print(f"Oxide capacitance: {1e6*c_ox:.3f} uF/cm2")
print(f"Trap capacitance: {1e6*c_it:.3f} uF/cm2")
print(f"Capacitance ratio C_it/C_ox: {c_it/c_ox:.4f}")
print(f"Swing without traps: {S_ideal:.2f} mV/decade")
print(f"Swing with traps, formula: {S_main:.2f} mV/decade")
print(f"Swing with traps, numerical model: {S_numeric:.2f} mV/decade")
print(f"Swing with frozen traps, model: {S_frozen:.2f} mV/decade")
print(f"Swing for 1e12 traps/(eV cm2): {formula_swing(D=1e12):.2f} mV/decade")
print(f"Swing for 2 nm EOT: {formula_swing(eot_nm=2.0):.2f} mV/decade")
print(f"Gate interval: {GATE_DROP:.1f} V, from 1e9 electrons/cm2")
print(f"Current drop without traps: {decades[0]:.2f} decades")
print(f"Current drop with traps: {decades[1]:.2f} decades")
print(f"Electron off-current increase: factor {10**(decades[0]-decades[1]):.1f}")
print(f"HfO2 permittivity: {K_HFO2:.0f}; thickness: {hfo2_nm:.2f} nm")
print(f"Body: {BODY_NM:.0f} nm, permittivity {K_BODY:.0f}")
print(f"Buried oxide: {BOX_NM:.0f} nm; gate length: {LENGTH_NM:.0f} nm")
print(f"Mass: {MASS:.2f} electron masses; effective gap: {GAP:.1f} eV")
print(f"Drain bias: {VD_MAIN:.2f} V; mobility: {MOBILITY:.0f} cm2/Vs")
print(f"Reference electron density: {N_REF:.1e} /cm2")
print(f"Band density N2D: {band_density(T_MAIN):.2e} /cm2")
print(f"Fermi level below subband edge: {depth:.3f} eV")
print(f"Drain factor, model: {drain_numeric:.4f}")
print(f"Drain factor, formula: {drain_formula:.4f}")
print(f"Body capacitance: {1e6*c_box:.4f} uF/cm2")
print(f"Sheet-model swing with body capacitance: {formula_swing(c_body=c_box):.2f} "
      "mV/decade")
for n, swing in zip(density_list, density_swings):
    print(f"Local sheet-model swing at {n:.0e} electrons/cm2: {swing:.2f} mV/decade")
print(f"Swing at 400 K: {formula_swing(T=400.0):.2f} mV/decade")
print(f"Uneven traps, low drain bias, swing at 1e6 /cm2: {S_uneven[0]:.2f} mV/decade")
print(f"Uneven traps, low drain bias, swing at 1e7 /cm2: {S_uneven[1]:.2f} mV/decade")
print(f"Capture cross-section (rough): {CROSS_SECTION:.0e} cm2")
print(f"Trap emission time at Fermi level: {1e6*emission_time:.1f} us")
print(f"HfO2 field from trap charge: {hfo2_field:.3f} MV/cm")
print(f"HfO2 breakdown field (rough): {BREAKDOWN:.0f} MV/cm")
print(f"Tunnel barrier: {BARRIER:.1f} eV; mass: {TUNNEL_MASS:.2f} m_e")
print(f"HfO2 tunnelling probability: {transmission:.1e}")
print(f"Gate leakage / channel current (rough): {leak_ratio:.1e}")
print(f"Thin-layer estimate of scale length: {scale_nm:.2f} nm")
print(f"Gate length / thin-layer scale length: {LENGTH_NM/scale_nm:.0f}")
print(f"Drain Fermi level above band edge (rough): {DRAIN_FILL:.1f} eV")
print(f"Band-to-band tunnelling margin at reference density: {band_margin:.3f} eV")
print("PASS")
```

It prints:

```
Temperature: 300 K; EOT: 1.0 nm
Trap density: 1.0e+13 /(eV cm2)
SiO2 relative permittivity: 3.9
Thermal voltage: 25.852 mV
Oxide capacitance: 3.453 uF/cm2
Trap capacitance: 1.602 uF/cm2
Capacitance ratio C_it/C_ox: 0.4640
Swing without traps: 59.53 mV/decade
Swing with traps, formula: 87.15 mV/decade
Swing with traps, numerical model: 87.15 mV/decade
Swing with frozen traps, model: 59.53 mV/decade
Swing for 1e12 traps/(eV cm2): 62.29 mV/decade
Swing for 2 nm EOT: 114.76 mV/decade
Gate interval: 0.3 V, from 1e9 electrons/cm2
Current drop without traps: 5.04 decades
Current drop with traps: 3.44 decades
Electron off-current increase: factor 39.5
HfO2 permittivity: 20; thickness: 5.13 nm
Body: 10 nm, permittivity 14
Buried oxide: 100 nm; gate length: 1000 nm
Mass: 0.05 electron masses; effective gap: 0.8 eV
Drain bias: 0.05 V; mobility: 2000 cm2/Vs
Reference electron density: 1.0e+07 /cm2
Band density N2D: 5.40e+11 /cm2
Fermi level below subband edge: 0.282 eV
Drain factor, model: 1.0733
Drain factor, formula: 1.0733
Body capacitance: 0.0336 uF/cm2
Sheet-model swing with body capacitance: 87.72 mV/decade
Local sheet-model swing at 1e+08 electrons/cm2: 87.15 mV/decade
Local sheet-model swing at 1e+09 electrons/cm2: 87.23 mV/decade
Local sheet-model swing at 1e+10 electrons/cm2: 88.01 mV/decade
Local sheet-model swing at 1e+11 electrons/cm2: 96.11 mV/decade
Swing at 400 K: 116.19 mV/decade
Uneven traps, low drain bias, swing at 1e6 /cm2: 88.11 mV/decade
Uneven traps, low drain bias, swing at 1e7 /cm2: 89.93 mV/decade
Capture cross-section (rough): 1e-16 cm2
Trap emission time at Fermi level: 40.0 us
HfO2 field from trap charge: 0.107 MV/cm
HfO2 breakdown field (rough): 4 MV/cm
Tunnel barrier: 2.0 eV; mass: 0.15 m_e
HfO2 tunnelling probability: 3.2e-13
Gate leakage / channel current (rough): 2.1e-09
Thin-layer estimate of scale length: 5.99 nm
Gate length / thin-layer scale length: 167
Drain Fermi level above band edge (rough): 0.2 eV
Band-to-band tunnelling margin at reference density: 0.268 eV
PASS
```
